**Semiconductor-laser RIN with correlated carrier and photon noise**

The program tests RIN = 2hν/P₀ + (2/S²)(A₀ + A₁ω²)/[(Ω² − ω²)² + Γ²ω²], where P₀ is the output power, S the photon number, Ω the resonance angular frequency and Γ the damping rate. The coefficients A₀ and A₁ collect the pump, recombination, emission and loss noise, including the negative correlation between the carrier and photon sources. The program asserts that the formula agrees within 8% with the full master equation of a small laser, and that the error shrinks as the laser grows; the output shows 5.2% falling to 2.7%. It also asserts agreement within one part in 10⁵ with an event-by-event matrix calculation that uses numerical derivatives. Further assertions cover particle conservation, the noise of a randomly thinned pump, the photon variance and the peak law 4E/(SΓ²), where E is the emission rate per photon. For a rough 1550 nm DFB example at 50 mA, the RIN is −163.9 dB/Hz at 0.1 GHz and −134.4 dB/Hz at the 7.42 GHz peak. Dropping the carrier–photon correlation raises the first value by 5.0 dB and the second by 0.1 dB.

## Verification by program

```python
"""Relative-intensity noise (RIN) of a single-mode semiconductor laser.

Result under test (one-sided, per Hz, omega = 2 pi f):
  RIN = 2/(gout S) + (2/S^2) (A0 + A1 omega^2)
                     / ((Omega2 - omega^2)^2 + Gamma^2 omega^2)
N, S: carrier and photon numbers; P: pump rate; xi: pump noise factor;
U(N): recombination outside the mode; u = dU/dN; g: gain slope;
Ntr: transparency number; eps: gain compression; gamma: photon loss rate;
gout: loss rate through the observed facet; E = g N/(1+eps S).
a = g(S+1)/(1+eps S), b = E/S + eps gamma S/(1+eps S),
Omega2 = a gamma + u b, Gamma = u + a + b,
A0 = a^2(2U+(xi-1)P) + 2u^2 E(S+1) - 2S b u(u+a),
A1 = 2 E S - 2 eps gamma S^2/(1+eps S).
Dropping the carrier-photon noise correlation adds 2a(u+a)K to A0,
where K is the total rate of emission and absorption events.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import splu


def recombination(las, N):
    k1, k2, k3 = las.rec
    return k1 * N + k2 * N**2 + k3 * N**3


def steady(las, P):
    def carriers(S):
        return (las.gamma * S * (1 + las.eps * S) / las.g
                + las.Ntr * S) / (S + 1)
    S = brentq(lambda x: recombination(las, carriers(x)) + las.gamma * x - P,
               1e-6, 1.01 * P / las.gamma, xtol=1e-9, rtol=1e-14)
    return carriers(S), S


# Event order: pump, recombination, emission, absorption, internal loss, output
JUMPS = np.array([[1, 0], [-1, 0], [-1, 1], [1, -1], [0, -1], [0, -1]])


def rates(las, P, N, S):
    sat = 1 + las.eps * S
    return [P + 0.0 * N, recombination(las, N), las.g * N * (S + 1) / sat,
            las.g * las.Ntr * S / sat, (las.gamma - las.gout) * S,
            las.gout * S]


def coefficients(las, P, xi=1.0):
    N, S = steady(las, P)
    sat = 1 + las.eps * S
    k1, k2, k3 = las.rec
    c = SimpleNamespace(N=N, S=S, U=recombination(las, N))
    c.u = k1 + 2 * k2 * N + 3 * k3 * N**2
    c.E = las.g * N / sat
    c.a = las.g * (S + 1) / sat
    c.b = c.E / S + las.eps * las.gamma * S / sat
    c.Omega2 = c.a * las.gamma + c.u * c.b
    c.Gamma = c.u + c.a + c.b
    c.K = 2 * c.E * (S + 1) - las.gamma * S
    c.A0 = (c.a**2 * (2 * c.U + (xi - 1) * P) + 2 * c.u**2 * c.E * (S + 1)
            - 2 * S * c.b * c.u * (c.u + c.a))
    c.A1 = 2 * c.E * S - 2 * las.eps * las.gamma * S**2 / sat
    return c


def closed_rin(las, P, omega, xi=1.0, correlated=True):
    c = coefficients(las, P, xi)
    A0 = c.A0 + (0 if correlated else 2 * c.a * (c.u + c.a) * c.K)
    excess = (2 / c.S**2 * (A0 + c.A1 * omega**2)
              / ((c.Omega2 - omega**2)**2 + c.Gamma**2 * omega**2))
    return 2 / (las.gout * c.S) + excess


def linearise(rate_fn, jumps, fano, state):
    """Event rates, their numerical slopes, Jacobian and noise matrix."""
    state = np.array(state, float)
    r = np.array(rate_fn(state), float)
    slopes = np.empty((len(r), len(state)))
    for k in range(len(state)):
        h = np.zeros(len(state))
        h[k] = 1e-3 * state[k]
        slopes[:, k] = (np.array(rate_fn(state + h))
                        - np.array(rate_fn(state - h))) / (2 * h[k])
    noise = jumps.T @ ((fano * r)[:, None] * jumps)
    return r, slopes, jumps.T @ slopes, noise


def event_rin(rate_fn, jumps, fano, state, omega, correlated=True, out=5):
    r, slopes, jac, noise = linearise(rate_fn, jumps, fano, state)
    if not correlated:
        noise[0, 1] = noise[1, 0] = 0.0
    response = slopes[out] @ np.linalg.inv(1j * omega * np.eye(len(jac)) - jac)
    W = (r[out] + (response @ noise @ response.conj()).real
         + 2 * (response @ (jumps[out] * r[out])).real)
    return 2 * W / r[out]**2


def two_variable_rin(las, P, omega, xi=1.0, correlated=True):
    fano = np.array([xi, 1, 1, 1, 1, 1.0])
    return event_rin(lambda x: rates(las, P, x[0], x[1]), JUMPS, fano,
                     steady(las, P), omega, correlated)


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
                diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))


def master_rin(las, P, half, omegas):
    """Output-count spectrum of the full nonlinear jump process.
    Pump: single carriers at rate P/2 and pairs at rate P/4, so xi = 1.5."""
    N0, S0 = steady(las, P)
    Ns = np.arange(max(0, int(N0) - half), int(N0) + half + 1)
    Ss = np.arange(max(0, int(S0) - half), int(S0) + half + 1)
    n, s = [m.ravel() for m in np.meshgrid(Ns, Ss, indexing="ij")]
    size = n.size
    source = np.arange(size)
    ev = rates(las, P, n.astype(float), s.astype(float))
    events = [(np.full(size, P / 2), (1, 0)), (np.full(size, P / 4), (2, 0))]
    events += list(zip(ev[1:], JUMPS[1:]))
    gen = sparse.csc_matrix((size, size))
    for rate, (dn, ds) in events:
        n2, s2 = n + dn, s + ds
        ok = (n2 >= Ns[0]) & (n2 <= Ns[-1]) & (s2 >= Ss[0]) & (s2 <= Ss[-1])
        target = (n2 - Ns[0]) * len(Ss) + (s2 - Ss[0])
        move = sparse.csc_matrix((rate[ok], (target[ok], source[ok])),
                                 shape=(size, size))
        leave = np.asarray(move.sum(axis=0)).ravel()
        gen = gen + move - sparse.diags(leave)
    out_move, out_rate = move, leave          # the last event is the output
    gen = gen.tocsc()
    ref = int(np.argmin(np.abs(n - N0) + np.abs(s - S0)))
    keep = np.delete(source, ref)
    kept_rows = gen[keep, :]
    p = np.ones(size)
    p[keep] = factor(kept_rows[:, keep]).solve(
        -kept_rows[:, [ref]].toarray().ravel())
    p /= p.sum()
    after = out_move @ p
    flux = after.sum()
    result = []
    for w in omegas:
        y = factor(1j * w * sparse.identity(size) - gen).solve(
            (after - flux * p).astype(complex))
        result.append(2 * (flux + 2 * (out_rate @ y).real) / flux**2)
    return np.array(result)


def dB(x):
    return 10 * np.log10(x)


def peak(fn, f_guess):
    res = minimize_scalar(lambda f: -dB(fn(2 * np.pi * f * 1e9)),
                          bounds=(0.5 * f_guess, 1.5 * f_guess),
                          method="bounded", options=dict(xatol=1e-5))
    return res.x, -res.fun


# ---- Test: full master equation of small lasers, two sizes ----
omegas = np.array([0.15, 1.0, 2.5])
errors = []
for size in (60, 120):
    small = SimpleNamespace(g=2 / size, Ntr=0.35 * size, eps=0.3 / size,
                            gamma=1.0, gout=0.7, rec=(0.3, 0.2 / size, 0.0))
    full = master_rin(small, 1.5 * size, int(8.5 * np.sqrt(size)), omegas)
    formula = closed_rin(small, 1.5 * size, omegas, xi=1.5)
    wrong = closed_rin(small, 1.5 * size, omegas, xi=1.5, correlated=False)
    errors.append(np.max(np.abs(formula / full - 1)))
# The remaining error is the nonlinearity, of relative order 1/size.
assert errors[1] < 0.08, errors
assert errors[1] < 0.7 * errors[0], errors
assert wrong[0] / full[0] > 1.5

# ---- Example: rough typical 1550 nm InP quantum-well DFB laser ----
wavelength_nm, group_index, temperature = 1550.0, 3.7, 298.0
length_um, width_um, thick_um, confinement = 300.0, 2.0, 0.042, 0.06
gain_slope_cm2, ntr_cm3, eps_cm3 = 6e-16, 1.5e18, 1.5e-17
alpha_i, alpha_m = 12.0, 38.0                  # 1/cm, mirror loss of both ends
A_s, B_cm3s, C_cm6s = 1e8, 1e-10, 5e-29
inj_eff, current_mA = 0.8, 50.0

volume = length_um * width_um * thick_um * 1e-12             # cm^3
vg = sc.c * 100 / group_index                                # cm/s
laser = SimpleNamespace(g=confinement * vg * gain_slope_cm2 / volume,
                        Ntr=ntr_cm3 * volume,
                        eps=eps_cm3 * confinement / volume,
                        gamma=vg * (alpha_i + alpha_m),
                        gout=vg * alpha_m / 2,
                        rec=(A_s, B_cm3s / volume, C_cm6s / volume**2))
photon_J = sc.h * sc.c / (wavelength_nm * 1e-9)


def pump(mA):
    return inj_eff * mA * 1e-3 / sc.e


P = pump(current_mA)
c = coefficients(laser, P)
fR = np.sqrt(c.Omega2) / (2 * np.pi * 1e9)
power_mW = photon_J * laser.gout * c.S * 1e3

# ---- Test: closed form against event sums and numerical derivatives ----
for facet in (laser.gout, 0.5 * laser.gout):
    trial = SimpleNamespace(**{**vars(laser), "gout": facet})
    for xi in (0.2, 1.0):
        for f in (0.1, 1.0, fR, 20.0):
            for corr in (True, False):
                w = 2 * np.pi * f * 1e9
                x = closed_rin(trial, P, w, xi, corr)
                y = two_variable_rin(trial, P, w, xi, corr)
                assert abs(x / y - 1) < 1e-5

# ---- Test: without other losses the slow output noise is the pump noise ----
ideal = SimpleNamespace(**{**vars(laser), "rec": (0.0, 0.0, 0.0),
                           "gout": laser.gamma})
for xi in (0.0, 0.2, 1.0):
    for fn in (closed_rin, two_variable_rin):
        assert abs(fn(ideal, P, 1e5, xi) * P / 2 - xi) < 1e-5
ideal_wrong = two_variable_rin(ideal, P, 1e5, 1.0, False) * P / 2
assert ideal_wrong > 2

# ---- Test: a regular carrier stream, randomly thinned, has xi = 1-eff ----
dist = np.array([1.0])
for _ in range(40):
    dist = np.convolve(dist, [1 - inj_eff, inj_eff])
count = np.arange(len(dist))
mean = dist @ count
quiet = (dist @ count**2 - mean**2) / mean
assert abs(quiet - (1 - inj_eff)) < 1e-10

# ---- Test: photon variance from the spectrum against Lyapunov equation ----
_, _, jac, noise = linearise(lambda x: rates(laser, P, x[0], x[1]), JUMPS,
                             np.ones(6), (c.N, c.S))
cov = solve_continuous_lyapunov(jac, -noise)
B0 = (c.a**2 * (P + c.U) + c.K * c.u**2
      + laser.gamma * c.S * (c.u + c.a)**2)
B1 = 2 * c.E * (c.S + 1)
var_S = (B0 / c.Omega2 + B1) / (2 * c.Gamma)
assert abs(var_S / cov[1, 1] - 1) < 1e-4

# ---- Test: simple peak law, and where the correlation matters ----
f_peak, peak_dB = peak(lambda w: closed_rin(laser, P, w), fR)
shot = 2 * photon_J / (power_mW * 1e-3)
peak_law = 4 * c.E / (c.S * c.Gamma**2)
assert abs(peak_law / (10**(peak_dB / 10) - shot) - 1) < 0.03
w_low = 2 * np.pi * 1e8
low = closed_rin(laser, P, w_low)
assert dB(closed_rin(laser, P, w_low, correlated=False) / low) > 3
w_peak = 2 * np.pi * f_peak * 1e9
assert dB(closed_rin(laser, P, w_peak, correlated=False)) - peak_dB < 0.3

# ---- Neglected effect: capture from and escape to the barrier layers ----
t_cap, t_esc = 5e-12, 100e-12


def barrier_rates(x):
    return rates(laser, P, x[0], x[1]) + [x[2] / t_cap, x[0] / t_esc]


barrier_jumps = np.vstack([np.column_stack([JUMPS, np.zeros(6, int)]),
                           [[1, 0, -1], [-1, 0, 1]]])
barrier_jumps[0] = [0, 0, 1]
barrier_state = (c.N, c.S, (P + c.N / t_esc) * t_cap)


def barrier_rin(w):
    return event_rin(barrier_rates, barrier_jumps, np.ones(8),
                     barrier_state, w)


f_bar, bar_dB = peak(barrier_rin, fR)

# ---- Neglected effect: one side mode, 40 dB below the main mode ----
side = 1e-4 * c.S
sat0 = 1 + laser.eps * c.S
side_loss = laser.g * (c.N * (side + 1) - laser.Ntr * side) / sat0 / side


def side_rates(x):
    sat = 1 + laser.eps * x[1]
    return (rates(laser, P + side_loss * side, x[0], x[1])
            + [laser.g * x[0] * (x[2] + 1) / sat,
               laser.g * laser.Ntr * x[2] / sat, side_loss * x[2]])


side_jumps = np.vstack([np.column_stack([JUMPS, np.zeros(6, int)]),
                        [[-1, 0, 1], [1, 0, -1], [0, 0, -1]]])
side_low = event_rin(side_rates, side_jumps, np.ones(9),
                     (c.N, c.S, side), w_low)

# ---- Neglected effect: self-heating raises the recombination rate ----
bias_V, R_th, T0 = 1.2, 60.0, 60.0
heat_K = R_th * (bias_V * current_mA - 2 * power_mW) * 1e-3
hot = SimpleNamespace(**{**vars(laser), "rec": tuple(
    k * np.exp(heat_K / T0) for k in laser.rec)})
_, hot_dB = peak(lambda w: closed_rin(hot, P, w), fR)

n_sp = c.E / (c.E - laser.g * laser.Ntr / sat0)
fermi_meV = sc.k * temperature / sc.e * 1e3 * np.log(n_sp / (n_sp - 1))

# ---- Printed results ----
print("SMALL-LASER TEST (time unit 1/gamma), size 120")
for w, x, y, z in zip(omegas, full, formula, wrong):
    print(f"omega={w:.2f}: RIN master {x:.5f}, formula {y:.5f}, no corr {z:.5f}")
print(f"largest relative error: size 60 {errors[0]:.4f}, size 120 {errors[1]:.4f}")
print(f"ideal laser, no corr: slow noise/pump noise = {ideal_wrong:.3f}")
print("EXAMPLE INPUTS (rough typical DFB values)")
print(f"wavelength {wavelength_nm:.0f} nm, group index {group_index}, T {temperature:.0f} K")
print(f"active length {length_um:.0f}, width {width_um}, thickness {thick_um} um")
print(f"confinement {confinement}, gain slope {gain_slope_cm2:.1e} cm2")
print(f"transparency {ntr_cm3:.2e} cm-3, compression {eps_cm3:.2e} cm3")
print(f"internal loss {alpha_i:.0f} cm-1, mirror loss {alpha_m:.0f} cm-1")
print(f"A {A_s:.1e} s-1, B {B_cm3s:.1e} cm3/s, C {C_cm6s:.1e} cm6/s")
print(f"current {current_mA:.0f} mA, injection efficiency {inj_eff}")
print("OPERATING POINT")
print(f"active volume {volume:.3e} cm3, group velocity {vg:.4e} cm/s")
print(f"g {laser.g:.4e} s-1, Ntr {laser.Ntr:.4e}, eps {laser.eps:.4e}")
print(f"gamma {laser.gamma:.4e} s-1, gout {laser.gout:.4e} s-1")
print(f"N {c.N:.4e}, density {c.N/volume:.3e} cm-3, S {c.S:.4e}")
print(f"pump P {P:.4e} s-1, recombination U {c.U:.4e} s-1")
print(f"current feeding U: {c.U*sc.e*1e3/inj_eff:.2f} mA")
print(f"output power, one facet {power_mW:.3f} mW; E {c.E:.4e} s-1, n_sp {n_sp:.3f}")
print(f"u {c.u:.4e}, a {c.a:.4e}, b {c.b:.4e} s-1")
print(f"D_NN {P+c.U+c.K:.4e}, D_SS {B1:.4e}, D_NS {-c.K:.4e} s-1")
print(f"noise correlation coefficient {-c.K/np.sqrt((P+c.U+c.K)*B1):.4f}")
print(f"Omega/2pi {fR:.3f} GHz, Gamma {c.Gamma:.4e} s-1")
print(f"A0 {c.A0:.4e} s-3, A1 {c.A1:.4e} s-1")
print(f"A0 error without correlation {2*c.a*(c.u+c.a)*c.K:.4e} s-3")
print("RIN (dB/Hz): full, no carrier-photon correlation")
for f in (0.1, 1.0, 3.0, f_peak, 20.0):
    w = 2 * np.pi * f * 1e9
    x, y = closed_rin(laser, P, w), closed_rin(laser, P, w, correlated=False)
    print(f"f={f:.3f} GHz: {dB(x):.2f}, {dB(y):.2f}")
print(f"RIN at 0.1 GHz {low:.3e} 1/Hz; at peak {10**(peak_dB/10):.3e} 1/Hz")
print(f"shot floor {shot:.3e} 1/Hz = {dB(shot):.2f} dB/Hz")
print(f"peak law 4E/(S Gamma^2) {peak_law:.3e} 1/Hz = {dB(peak_law):.2f} dB/Hz")
print("BIAS SWEEP: power, peak frequency, peak RIN, RIN at 0.1 GHz")
for mA in (20.0, 50.0, 80.0):
    q = coefficients(laser, pump(mA))
    fq, dq = peak(lambda w: closed_rin(laser, pump(mA), w),
                  np.sqrt(q.Omega2) / (2 * np.pi * 1e9))
    lq = dB(closed_rin(laser, pump(mA), w_low))
    print(f"{mA:.0f} mA: {photon_J*laser.gout*q.S*1e3:.2f} mW, {fq:.2f} GHz, "
          f"{dq:.2f}, {lq:.2f} dB/Hz")
print("NEGLECTED EFFECTS")
print(f"rms dS/S {100*np.sqrt(var_S)/c.S:.3f} %, rms dN/N {100*np.sqrt(cov[0,0])/c.N:.4f} %")
print(f"capture {t_cap*1e12:.0f} ps, escape {t_esc*1e12:.0f} ps: peak {f_bar:.3f} GHz, {bar_dB:.2f} dB/Hz")
print(f"side mode -40 dB: main-mode RIN at 0.1 GHz {dB(side_low):.2f} dB/Hz")
print(f"heating inputs: {bias_V} V, {R_th:.0f} K/W, T0 {T0:.0f} K")
print(f"self-heating {heat_K:.2f} K: peak RIN {hot_dB:.2f} dB/Hz")
print(f"quiet pump xi={quiet:.2f}: RIN at 0.1 GHz {dB(closed_rin(laser, P, w_low, quiet)):.2f} dB/Hz")
print(f"implied quasi-Fermi splitting minus photon energy {fermi_meV:.1f} meV")
print("done: every assertion held")
```

It prints:

```
SMALL-LASER TEST (time unit 1/gamma), size 120
omega=0.15: RIN master 0.05218, formula 0.05079, no corr 0.13007
omega=1.00: RIN master 0.04294, formula 0.04207, no corr 0.07775
omega=2.50: RIN master 0.02981, formula 0.02957, no corr 0.03363
largest relative error: size 60 0.0521, size 120 0.0268
ideal laser, no corr: slow noise/pump noise = 7.227
EXAMPLE INPUTS (rough typical DFB values)
wavelength 1550 nm, group index 3.7, T 298 K
active length 300, width 2.0, thickness 0.042 um
confinement 0.06, gain slope 6.0e-16 cm2
transparency 1.50e+18 cm-3, compression 1.50e-17 cm3
internal loss 12 cm-1, mirror loss 38 cm-1
A 1.0e+08 s-1, B 1.0e-10 cm3/s, C 5.0e-29 cm6/s
current 50 mA, injection efficiency 0.8
OPERATING POINT
active volume 2.520e-11 cm3, group velocity 8.1025e+09 cm/s
g 1.1575e+04 s-1, Ntr 3.7800e+07, eps 3.5714e-08
gamma 4.0512e+11 s-1, gout 1.5395e+11 s-1
N 7.3386e+07, density 2.912e+18 cm-3, S 4.6858e+05
pump P 2.4966e+17 s-1, recombination U 5.9827e+16 s-1
current feeding U: 11.98 mA
output power, one facet 9.245 mW; E 8.3546e+11 s-1, n_sp 2.062
u 1.9545e+09, a 5.3346e+09, b 6.6700e+09 s-1
D_NN 9.0261e+17, D_SS 7.8296e+17, D_NS -5.9313e+17 s-1
noise correlation coefficient -0.7055
Omega/2pi 7.421 GHz, Gamma 1.3959e+10 s-1
A0 6.3069e+36 s-3, A1 7.7671e+17 s-1
A0 error without correlation 4.6126e+37 s-3
RIN (dB/Hz): full, no carrier-photon correlation
f=0.100 GHz: -163.93, -158.88
f=1.000 GHz: -159.94, -157.13
f=3.000 GHz: -151.03, -150.39
f=7.421 GHz: -134.38, -134.26
f=20.000 GHz: -152.07, -152.06
RIN at 0.1 GHz 4.047e-17 1/Hz; at peak 3.647e-14 1/Hz
shot floor 2.773e-17 1/Hz = -165.57 dB/Hz
peak law 4E/(S Gamma^2) 3.660e-14 1/Hz = -134.37 dB/Hz
BIAS SWEEP: power, peak frequency, peak RIN, RIN at 0.1 GHz
20 mA: 1.99 mW, 3.47 GHz, -117.93, -150.56 dB/Hz
50 mA: 9.24 mW, 7.42 GHz, -134.38, -163.93 dB/Hz
80 mA: 16.50 mW, 9.85 GHz, -141.33, -167.28 dB/Hz
NEGLECTED EFFECTS
rms dS/S 1.137 %, rms dN/N 0.0629 %
capture 5 ps, escape 100 ps: peak 7.244 GHz, -134.46 dB/Hz
side mode -40 dB: main-mode RIN at 0.1 GHz -163.67 dB/Hz
heating inputs: 1.2 V, 60 K/W, T0 60 K
self-heating 2.49 K: peak RIN -134.27 dB/Hz
quiet pump xi=0.20: RIN at 0.1 GHz -165.30 dB/Hz
implied quasi-Fermi splitting minus photon energy 17.0 meV
done: every assertion held
```
